# How far wrinkles reach in a thin annular sheet under tension: a numerical check

```python
"""
Wrinkle extent in a very thin annular sheet under radial tensions.

Result under test: L = R_i*T_i/(2*T_o) for T_i > 2*T_o and R_o >> L.
R_i, R_o : inner and outer radius;  T_i, T_o : radial pull per length there
L        : outer radius of the wrinkled zone
Y, nu    : stretching modulus (Young modulus times thickness), Poisson ratio
N_r, N_t : radial and hoop stress resultants (force per length)
stored   : fractional hoop length taken up by wrinkles
The independent side is a finite-element equilibrium of a sheet that cannot
carry hoop compression; the wrinkle edge is an outcome, not an input.
SI units inside, engineering units in the printout.
"""
import numpy as np
from scipy.linalg import solve_banded, eigh
from scipy.constants import g as gravity


def solve_sheet(R_i, R_o, T_i, T_o, Y, nu, floor=0.0, n=4000):
    """Equilibrium with hoop resultant limited from below by -floor."""
    r = np.geomspace(R_i, R_o, n + 1)
    h = np.diff(r)
    rm = 0.5 * (r[1:] + r[:-1])
    w = h * rm
    plane = Y / (1 - nu**2)
    slack = np.zeros(n, dtype=bool)
    for _ in range(100):
        k_rr = np.where(slack, Y, plane)
        k_rt = np.where(slack, 0.0, nu * plane)
        k_tt = np.where(slack, 0.0, plane)
        pre_r = np.where(slack, -nu * floor, 0.0)
        pre_t = np.where(slack, -floor, 0.0)
        band = np.zeros((3, n + 1))
        common = k_rr / h**2 + k_tt / (4 * rm**2)
        band[1, :-1] += w * (common - k_rt / (rm * h))
        band[1, 1:] += w * (common + k_rt / (rm * h))
        off = w * (-k_rr / h**2 + k_tt / (4 * rm**2))
        band[0, 1:] = off
        band[2, :-1] = off
        load = np.zeros(n + 1)
        load[0] -= R_i * T_i
        load[-1] += R_o * T_o
        load[:-1] -= w * (-pre_r / h + pre_t / (2 * rm))
        load[1:] -= w * (pre_r / h + pre_t / (2 * rm))
        u = solve_banded((1, 1), band, load)
        e_r = np.diff(u) / h
        e_t = 0.5 * (u[1:] + u[:-1]) / rm
        trial = plane * (e_t + nu * e_r)
        new_slack = trial < -floor
        if np.array_equal(new_slack, slack):
            break
        slack = new_slack
    else:
        raise AssertionError("wrinkled set did not settle")
    N_r = k_rr * e_r + k_rt * e_t + pre_r
    N_t = k_rt * e_r + k_tt * e_t + pre_t
    k = int(slack.sum())
    assert slack[:k].all(), "wrinkled zone must be one inner ring"
    edge = R_i
    if k > 0:
        slope = (N_t[k + 1] - N_t[k]) / (rm[k + 1] - rm[k])
        edge = rm[k] - (N_t[k] + floor) / slope
    return dict(r=rm, N_r=N_r, N_t=N_t, e_t=e_t, slack=slack, edge=edge)


def extent_wide(R_i, T_i, T_o):
    return R_i * T_i / (2 * T_o)


def extent_finite(R_i, R_o, T_i, T_o):
    q = T_i * R_i / (T_o * R_o)
    return R_o * (1 - np.sqrt(1 - q**2)) / q


# ---- wide sheet: edge against the formula, for several loads and nu
table = []
for ratio in (2.5, 3.0, 5.0, 8.0):
    for nu_test in (0.0, 0.45):
        s = solve_sheet(1.0, 400.0, ratio, 1.0, 1000.0, nu_test)
        assert abs(s["edge"] / extent_wide(1.0, ratio, 1.0) - 1) < 2e-3
    table.append((ratio, s["edge"], extent_wide(1.0, ratio, 1.0),
                  np.sqrt(ratio - 1)))

# ---- threshold at T_i = 2 T_o
assert not solve_sheet(1.0, 400.0, 1.98, 1.0, 1000.0, 0.3)["slack"].any()
assert solve_sheet(1.0, 400.0, 2.02, 1.0, 1000.0, 0.3)["slack"].any()

# ---- sheet that can carry compression: Lame stresses and hoop zero
lame = solve_sheet(1.0, 400.0, 3.0, 1.0, 1000.0, 0.3, floor=1e9)
assert np.allclose(lame["N_r"], 1 + 2 / lame["r"]**2, rtol=2e-3)
assert np.allclose(lame["N_t"], 1 - 2 / lame["r"]**2, atol=3e-3)
lame_zero = np.interp(0.0, lame["N_t"], lame["r"])
assert abs(lame_zero / np.sqrt(2.0) - 1) < 2e-3

# ---- narrow sheet: the width matters and the quadratic root holds
narrow = solve_sheet(1.0, 4.0, 3.0, 1.0, 1000.0, 0.3)["edge"]
narrow_formula = extent_finite(1.0, 4.0, 3.0, 1.0)
assert abs(narrow / narrow_formula - 1) < 2e-3
assert abs(narrow / extent_wide(1.0, 3.0, 1.0) - 1) > 0.1

# ---- residual hoop compression c shifts the edge
c_test = 0.2
shifted = solve_sheet(1.0, 400.0, 3.0, 1.0, 1000.0, 0.3, floor=c_test)["edge"]
assert abs(shifted / ((3.0 + c_test) / (2 * (1 + c_test))) - 1) < 2e-3

# ---- worked example: floating polystyrene film (rough typical values)
R_i, R_o = 2e-3, 40e-3
T_i, T_o = 72e-3, 24e-3
E, nu, t = 3.4e9, 0.34, 50e-9
water_density = 1000.0
Y = E * t
B = E * t**3 / (12 * (1 - nu**2))
L = extent_wide(R_i, T_i, T_o)
L_fin = extent_finite(R_i, R_o, T_i, T_o)
fe = solve_sheet(R_i, R_o, T_i, T_o, Y, nu)
assert abs(fe["edge"] / L_fin - 1) < 1e-3

inner = fe["slack"]
r_in, r_out = fe["r"][inner], fe["r"][~inner]
A = T_o / (1 + (L_fin / R_o)**2)
assert np.allclose(fe["N_r"][inner], T_i * R_i / r_in, rtol=1e-3)
assert np.allclose(fe["N_r"][~inner], A * (1 + (L_fin / r_out)**2), rtol=2e-3)
assert np.allclose(fe["N_t"][~inner], A * (1 - (L_fin / r_out)**2),
                   atol=2e-3 * T_o)
stored_fe = -nu * fe["N_r"][inner] / Y - fe["e_t"][inner]
stored_formula = T_i * R_i / (Y * r_in) * np.log(L_fin / r_in)
assert np.max(abs(stored_fe - stored_formula)) < 5e-3 * stored_formula.max()
stored_hole = T_i / Y * np.log(L / R_i)

# ---- neglected bending: rough estimate of the effective foundation
# (leaves out the water surface in the hole, which must follow the wavy rim
# and stiffens it, so K is not an upper bound)
width = L - R_i
K_water = water_density * gravity
K_tension = T_i * (np.pi / width)**2
K = K_water + K_tension
c = 2 * np.sqrt(B * K)
m = R_i * (K / B)**0.25

# buckling of one eighth of the hole's rim, periodic, lengths in units of R_i
points = 400
step = (2 * np.pi / 8) / points
eye = np.eye(points)
D2 = (np.roll(eye, 1, 0) + np.roll(eye, -1, 0) - 2 * eye) / step**2
values, vectors = eigh(-D2, D2 @ D2 + K * R_i**4 / B * eye)
c_eig = B / R_i**2 / values[-1]
mode = vectors[:, -1]
m_eig = 8 * np.sum(mode * np.roll(mode, 1) < 0) / 2
assert abs(c_eig / c - 1) < 0.01      # whole waves only on the arc
assert abs(m_eig - m) <= 8            # arc resolves m in steps of 8

# amplitude at the hole, checked by the true arc length of the wave
amplitude = 2 * R_i * np.sqrt(stored_hole) / m
phase = np.linspace(0, 2 * np.pi, 2000, endpoint=False)
wave_slope = m * amplitude / R_i * np.sin(phase)
arc_excess = np.mean(np.sqrt(1 + wave_slope**2) - 1)
assert abs(arc_excess / stored_hole - 1) < 2e-3
radial_slope_ratio = (amplitude / width)**2 / 4 / (T_i / Y)

L_c = R_i * (T_i + c) / (2 * (T_o + c))
L_tension = extent_wide(R_i, T_i, T_o + 1e-3)
assert c < 0.05 * T_o and radial_slope_ratio < 0.01 and T_i / Y < 0.01


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


print("Wide sheet, R_o = 400 R_i (radii in units of R_i)")
for ratio, edge, formula, zero in table:
    print(f"T_i/T_o {ratio:.1f}: computed edge {edge:.4f}, "
          f"formula {formula:.4f}, Lame hoop zero {zero:.4f}")
print(f"Narrow sheet R_o = 4 R_i, T_i/T_o = 3: computed {narrow:.4f}, "
      f"finite-width formula {narrow_formula:.4f}")
print(f"Residual compression 0.2 T_o, T_i/T_o = 3: computed {shifted:.4f}, "
      f"formula {(3 + c_test) / (2 * (1 + c_test)):.4f}")
print("Example: floating polystyrene film")
show("Inner radius R_i", R_i * 1e3, "mm")
show("Outer radius R_o", R_o * 1e3, "mm")
show("Inner tension T_i", T_i * 1e3, "mN/m")
show("Outer tension T_o", T_o * 1e3, "mN/m")
show("Young modulus E", E / 1e9, "GPa")
show("Poisson ratio", nu)
show("Thickness t", t * 1e9, "nm")
show("Stretching modulus Y", Y, "N/m")
show("Bending stiffness B", B, "J", ".3e")
show("Tension ratio T_i/T_o", T_i / T_o)
show("Wrinkle extent L, wide-sheet formula", L * 1e3, "mm", ".4f")
show("Width of wrinkled zone L - R_i", width * 1e3, "mm", ".4f")
show("L, finite-width formula", L_fin * 1e3, "mm", ".4f")
show("L, finite elements", fe["edge"] * 1e3, "mm", ".4f")
show("Lame hoop resultant at hole", (2 * T_o - T_i) * 1e3, "mN/m")
show("Lame hoop zero", R_i * np.sqrt(T_i / T_o - 1) * 1e3, "mm", ".4f")
show("Radial resultant at L", T_i * R_i / L * 1e3, "mN/m")
show("Radial resultant over thickness at hole T_i/t", T_i / t / 1e6, "MPa", ".3g")
show("Radial strain at hole T_i/Y", T_i / Y, "", ".3e")
show("Stored hoop length fraction at hole", stored_hole, "", ".3e")
print("Neglected effects")
show("Finite width, change of L", 100 * (L_fin / L - 1), "%", "+.2f")
show("Foundation from water weight", K_water, "N/m^3", ".3e")
show("Foundation from radial tension", K_tension, "N/m^3", ".3e")
show("Residual hoop compression c", c * 1e3, "mN/m", ".3f")
show("c from buckling eigenproblem", c_eig * 1e3, "mN/m", ".3f")
show("c/T_o", 100 * c / T_o, "%", ".2f")
show("Residual compression, change of L", 100 * (L_c / L - 1), "%", "+.2f")
show("Estimated wrinkles at hole, no meniscus term", m, "", ".0f")
show("Estimated amplitude at hole, no meniscus term", amplitude * 1e6, "um", ".2f")
show("Radial-slope strain over radial strain", radial_slope_ratio, "", ".1e")
show("T_o higher by 1 mN/m, change of L", 100 * (L_tension / L - 1), "%",
     "+.2f")
print("checks complete")
```

Running it gives:

```
Wide sheet, R_o = 400 R_i (radii in units of R_i)
T_i/T_o 2.5: computed edge 1.2500, formula 1.2500, Lame hoop zero 1.2247
T_i/T_o 3.0: computed edge 1.5000, formula 1.5000, Lame hoop zero 1.4142
T_i/T_o 5.0: computed edge 2.5001, formula 2.5000, Lame hoop zero 2.0000
T_i/T_o 8.0: computed edge 4.0004, formula 4.0000, Lame hoop zero 2.6458
Narrow sheet R_o = 4 R_i, T_i/T_o = 3: computed 1.8057, finite-width formula 1.8057
Residual compression 0.2 T_o, T_i/T_o = 3: computed 1.3333, formula 1.3333
Example: floating polystyrene film
Inner radius R_i: 2 mm
Outer radius R_o: 40 mm
Inner tension T_i: 72 mN/m
Outer tension T_o: 24 mN/m
Young modulus E: 3.4 GPa
Poisson ratio: 0.34
Thickness t: 50 nm
Stretching modulus Y: 170 N/m
Bending stiffness B: 4.005e-14 J
Tension ratio T_i/T_o: 3
Wrinkle extent L, wide-sheet formula: 3.0000 mm
Width of wrinkled zone L - R_i: 1.0000 mm
L, finite-width formula: 3.0171 mm
L, finite elements: 3.0171 mm
Lame hoop resultant at hole: -24 mN/m
Lame hoop zero: 2.8284 mm
Radial resultant at L: 48 mN/m
Radial resultant over thickness at hole T_i/t: 1.44 MPa
Radial strain at hole T_i/Y: 4.235e-04
Stored hoop length fraction at hole: 1.717e-04
Neglected effects
Finite width, change of L: +0.57 %
Foundation from water weight: 9.807e+03 N/m^3
Foundation from radial tension: 7.106e+05 N/m^3
Residual hoop compression c: 0.340 mN/m
c from buckling eigenproblem: 0.340 mN/m
c/T_o: 1.42 %
Residual compression, change of L: -0.93 %
Estimated wrinkles at hole, no meniscus term: 130
Estimated amplitude at hole, no meniscus term: 0.40 um
Radial-slope strain over radial strain: 9.6e-05
T_o higher by 1 mN/m, change of L: -4.00 %
checks complete
```
